# When a Surface Reconstruction Occupies an Interval of Chemical Potential: test program

```python
"""
RESULT UNDER TEST
A surface candidate has excess n (atoms per 1x1 cell) and energy e (eV per cell).
Its grand potential is e - n*mu, with mu the chemical potential of the species.
It is the sole minimum on a mu interval of non-zero length exactly when (n, e)
is a vertex of the lower convex hull. For a window lo < mu < hi the hull also
contains the reservoir rays (1, hi) and (-1, -lo).
The lead of a candidate is the lowest energy that rivals and reservoirs can
reach at the same n, minus e. Positive lead means that the candidate appears.
Model energies and the mu window are chosen round parameters; only the cell
area is a rough value for rocksalt TaN(001).
"""
from fractions import Fraction as Fr
from itertools import combinations, product
import math
import random
import numpy as np
from scipy import constants as const
from scipy.special import gammaln


def appearance(points, lo, hi):
    """Minimize directly between all line crossings; return intervals and cuts."""
    cuts = {lo, hi}
    for (n1, e1), (n2, e2) in combinations(points, 2):
        if n1 != n2:
            crossing = (e2 - e1) / (n2 - n1)
            if lo < crossing < hi:
                cuts.add(crossing)
    cuts = sorted(cuts)
    found = {}
    for left, right in zip(cuts[:-1], cuts[1:]):
        mu = (left + right) / 2
        values = [e - n * mu for n, e in points]
        best = values.index(min(values))
        start = found[best][0] if best in found else left
        found[best] = (start, right)
    return found, cuts


def hull_intervals(points, lo, hi):
    """Build the lower hull by slopes and clip its slope intervals."""
    def slope(i, j):
        return (points[j][1] - points[i][1]) / (points[j][0] - points[i][0])
    lowest = {}
    for i, (n, e) in enumerate(points):
        if n not in lowest or e < points[lowest[n]][1]:
            lowest[n] = i
    chain = []
    for n in sorted(lowest):
        i = lowest[n]
        while len(chain) > 1 and slope(chain[-2], chain[-1]) >= slope(chain[-1], i):
            chain.pop()
        chain.append(i)
    result = {}
    for k, i in enumerate(chain):
        left = max(lo, slope(chain[k - 1], i)) if k > 0 else lo
        right = min(hi, slope(i, chain[k + 1])) if k + 1 < len(chain) else hi
        if left < right:
            result[i] = (left, right)
    return result


def lowest_mix(i, points, lo=None, hi=None):
    """Lowest energy at the same n from rivals, with reservoirs if lo, hi given."""
    n = points[i][0]
    others = [p for j, p in enumerate(points) if j != i]
    values = [e2 for n2, e2 in others if n2 == n]
    if lo is not None:
        values += [e2 + (hi if n > n2 else lo) * (n - n2) for n2, e2 in others]
    for p, q in combinations(others, 2):
        (n1, e1), (n2, e2) = sorted((p, q))
        if n1 < n < n2:
            values.append(e1 + (e2 - e1) * (n - n1) / (n2 - n1))
    return min(values, default=None)


# ---- Exact tests on random sets, many with three points on one line ----
rng = random.Random(7)
FAR = Fr(100)   # beyond every possible crossing of the random lines
ties = 0
for trial in range(250):
    raw = {(rng.randint(-4, 4), rng.randint(0, 12)) for k in range(8)}
    pts = [(Fr(n), Fr(e)) for n, e in sorted(raw)]
    if len({n for n, e in pts}) < 2:
        continue
    full, _ = appearance(pts, -FAR, FAR)
    assert full == hull_intervals(pts, -FAR, FAR)
    least, greatest = min(n for n, e in pts), max(n for n, e in pts)
    for i, (n, e) in enumerate(pts):
        mix = lowest_mix(i, pts)
        assert (i in full) == (mix is None or mix > e)
        if i in full:
            assert (full[i][0] == -FAR) == (n == least)
            assert (full[i][1] == FAR) == (n == greatest)
    lo = Fr(rng.randint(-12, -1), 4)
    hi = Fr(rng.randint(0, 12), 4)
    inside, cuts = appearance(pts, lo, hi)
    assert inside == hull_intervals(pts, lo, hi)
    for i, (n, e) in enumerate(pts):
        lead = lowest_mix(i, pts, lo, hi) - e
        direct = max(min(e2 - n2 * mu for j, (n2, e2) in enumerate(pts) if j != i)
                     - (e - n * mu) for mu in cuts)
        assert lead == direct
        assert (i in inside) == (lead > 0)
        ties += lead == 0
    tilt = Fr(3, 7)
    tilted, _ = appearance([(n, e + tilt * n) for n, e in pts],
                           -FAR + tilt, FAR + tilt)
    assert tilted == {i: (a + tilt, b + tilt) for i, (a, b) in full.items()}
assert ties > 0

# ---- Reduction of slab totals, tested on a bond-counting rocksalt crystal ----
BOND = {frozenset(("Ta", "N")): -1.0, frozenset(("N",)): 0.05,
        frozenset(("Ta",)): -0.10}
OFFSETS = [(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
           (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)]


def crystal(side, layers):
    return {(x, y, z): "Ta" if (x + y + z) % 2 == 0 else "N"
            for x in range(side) for y in range(side) for z in range(layers)}


def bond_energy(sites, side, period_z=None):
    total = 0.0
    for (x, y, z), kind in sites.items():
        for dx, dy, dz in OFFSETS:
            z2 = z + dz if period_z is None else (z + dz) % period_z
            other = sites.get(((x + dx) % side, (y + dy) % side, z2))
            if other is not None:
                total += BOND[frozenset((kind, other))]
    return total


def slab_totals(side, layers, pattern):
    sites = crystal(side, layers)
    for x in range(0, side, 2):
        for y in range(side):
            kind = sites[(x, y, layers - 1)]
            if pattern == "vacancy" and kind == "N":
                del sites[(x, y, layers - 1)]
            if pattern == "adatom" and kind == "Ta":
                sites[(x, y, layers)] = "N"
    kinds = list(sites.values())
    return bond_energy(sites, side), kinds.count("Ta"), kinds.count("N"), side**2 / 2


bulk_pair = bond_energy(crystal(4, 4), 4, period_z=4) / 32
for pattern, expected_n in (("clean", 0.0), ("vacancy", -0.5), ("adatom", 0.5)):
    energy, n_ta, n_n, cells = slab_totals(4, 4, pattern)
    excess_n = (n_n - n_ta) / cells
    excess_e = (energy - n_ta * bulk_pair) / cells
    assert abs(excess_n - expected_n) < 1e-12
    energy, n_ta, n_n, cells = slab_totals(8, 7, pattern)
    for mu_n in (-2.0, -0.7):
        mu_ta = bulk_pair - mu_n
        omega = (energy - n_ta * mu_ta - n_n * mu_n) / cells
        assert abs(omega - (excess_e - excess_n * mu_n)) < 1e-9

# ---- Worked example: model terminations and window, rough TaN(001) cell area ----
names = ["S1", "S2", "S3", "S4", "S5", "S6", "S7", "S8"]
points = [(Fr(-1), Fr("3.20")), (Fr(-1, 2), Fr("1.80")),
          (Fr(-1, 4), Fr("1.34")), (Fr(0), Fr("0.80")),
          (Fr(1, 4), Fr("0.50")), (Fr(1, 2), Fr("0.40")),
          (Fr(3, 4), Fr("0.30")), (Fr(1), Fr("0.45"))]
mu_lo, mu_hi = Fr("-2.5"), Fr(0)
cell_area = 0.10           # nm^2
temperature = 900.0        # K
growth_pressure = 10.0     # Torr
phases, _ = appearance(points, mu_lo, mu_hi)
all_mu, _ = appearance(points, -FAR, FAR)
assert phases == hull_intervals(points, mu_lo, mu_hi)
leads = [lowest_mix(i, points, mu_lo, mu_hi) - points[i][1] for i in range(8)]
assert {i for i in range(8) if leads[i] > 0} == set(phases)

# Errors below this common bound cannot remove a phase while the window is fixed.
# They can still add phases.
safe_error = min(leads[i] for i in phases) / 2


def every_phase_survives(error):
    for signs in product((-1, 1), repeat=len(points)):
        moved = [(n, e + s * error) for (n, e), s in zip(points, signs)]
        if not set(phases) <= set(appearance(moved, mu_lo, mu_hi)[0]):
            return False
    return True


assert every_phase_survives(safe_error * Fr(98, 100))
assert not every_phase_survives(safe_error * Fr(102, 100))

# ---- Nitrogen gas: rigid rotor, harmonic vibration, rough molecular data ----
kT_joule = const.k * temperature
kT = kT_joule / const.e
atom_mass_u, bond_nm, gas_quantum = 14.0, 0.11, 0.29   # u, nm, eV
molecule_mass = 2 * atom_mass_u * const.atomic_mass
inertia = atom_mass_u / 2 * const.atomic_mass * (bond_nm * 1e-9)**2
rotation = const.hbar**2 / (2 * inertia)
wavelength = const.h / math.sqrt(2 * math.pi * molecule_mass * kT_joule)


def nitrogen_mu(pressure_torr):
    """Half the N2 chemical potential from the molecular ground level, eV."""
    volume = kT_joule / (pressure_torr * const.torr)
    log_q = (math.log(volume / wavelength**3)
             + math.log(kT_joule / (2 * rotation))
             - math.log(1 - math.exp(-gas_quantum / kT)))
    return -0.5 * kT * log_q


def nitrogen_mu_levels(pressure_torr):
    """The same quantity from explicit sums over molecular energy levels."""
    length = (kT_joule / (pressure_torr * const.torr))**(1 / 3)
    k = np.arange(1, 100001, dtype=float)
    box = np.exp(-const.h**2 * k**2
                 / (8 * molecule_mass * length**2 * kT_joule)).sum()
    j = np.arange(400.0)
    rotor = ((2 * j + 1) * np.exp(-rotation * j * (j + 1) / kT_joule)).sum() / 2
    vibrator = np.exp(-np.arange(200) * gas_quantum / kT).sum()
    return -0.5 * kT * math.log(box**3 * rotor * vibrator)


def pressure_at(mu):
    return growth_pressure * math.exp(2 * (mu - nitrogen_mu(growth_pressure)) / kT)


growth_mu = nitrogen_mu(growth_pressure)
lower_edge = float(phases[4][0])
# The sums differ from the classical integrals by far less than 1 meV here.
assert abs(nitrogen_mu_levels(growth_pressure) - growth_mu) < 1e-3
assert abs(nitrogen_mu_levels(pressure_at(lower_edge)) - lower_edge) < 1e-3
omegas = [float(e) - float(n) * growth_mu for n, e in points]
stable = omegas.index(min(omegas))
assert float(phases[stable][0]) < growth_mu < float(phases[stable][1])
gamma = omegas[stable] / cell_area
gamma_si = gamma * const.e / 1e-18

# ---- Sizes of neglected effects ----
surface_quantum = 0.050    # eV, three equal modes per surface nitrogen atom


def mode_free_energy(quantum):
    return quantum / 2 + kT * math.log(1 - math.exp(-quantum / kT))


levels = (np.arange(3000) + 0.5) * surface_quantum
level_free_energy = -kT * math.log(np.exp(-levels / kT).sum())
assert abs(level_free_energy - mode_free_energy(surface_quantum)) < 1e-10
vibration = 3 * mode_free_energy(surface_quantum)
stiffening = 3 * (mode_free_energy(1.1 * surface_quantum)
                  - mode_free_energy(surface_quantum))
filling = 0.25
mixing = -kT * (filling * math.log(filling)
                + (1 - filling) * math.log(1 - filling))
count = 10**6
log_ways = (gammaln(count + 1) - gammaln(filling * count + 1)
            - gammaln((1 - filling) * count + 1))
assert abs(kT * log_ways / count - mixing) < 1e-5   # finite-lattice correction
wall_energy, domain_width = 0.10, 10.0   # eV/nm, nm
wall_cost = wall_energy * cell_area / domain_width
narrow_lo, narrow_hi = Fr("-2.2"), Fr("-0.5")
narrow, _ = appearance(points, narrow_lo, narrow_hi)


def show_interval(interval):
    if interval is None:
        return "none"
    left = "-inf" if interval[0] == -FAR else f"{float(interval[0]):.2f}"
    right = "+inf" if interval[1] == FAR else f"{float(interval[1]):.2f}"
    return f"{left} to {right}"


print("model energies and window; rough TaN(001) cell area")
print(f"cell area: {cell_area:.2f} nm^2")
print(f"window of mu_N: {float(mu_lo):.2f} to {float(mu_hi):.2f} eV")
print("n: N atoms/cell; e and lead: eV/cell")
for i, name in enumerate(names):
    n, e = points[i]
    print(f"{name}: n={float(n):.2f}, e={float(e):.2f}, lead={float(leads[i]):.3f}")
print("stable mu_N intervals in eV: all mu | window")
for i, name in enumerate(names):
    print(f"{name}: {show_interval(all_mu.get(i))} | {show_interval(phases.get(i))}")
tie_mu = phases[4][1]
tie_values = [e - n * tie_mu for n, e in points]
tied = [names[i] for i in range(8) if tie_values[i] == min(tie_values)]
assert "S6" in tied and len(tied) == 3
print(f"tie at mu_N = {float(tie_mu):.2f} eV: {', '.join(tied)}")
print(f"grand potential at the tie: {float(min(tie_values)):.2f} eV/cell")
print(f"temperature: {temperature:.0f} K; kT: {kT:.4f} eV")
print(f"N2 input: atom {atom_mass_u:.1f} u, bond {bond_nm:.2f} nm")
print(f"N2 vibrational quantum: {gas_quantum:.2f} eV")
print(f"N2 pressure: {growth_pressure:.1f} Torr; mu_N: {growth_mu:.3f} eV")
print(f"stable at growth: {names[stable]}")
print(f"its grand potential: {omegas[stable]:.3f} eV/cell")
print(f"its surface energy: {gamma:.2f} eV/nm^2 = {gamma_si:.3f} J/m^2")
for i in sorted(phases)[:-1]:
    edge = float(phases[i][1])
    print(f"ideal-gas N2 pressure at mu_N {edge:.2f} eV: {pressure_at(edge):.2e} Torr")
print(f"error bound against phase loss, window fixed: {float(safe_error):.3f} eV/cell")
print(f"surface mode quantum: {surface_quantum * 1000:.0f} meV")
print(f"vibrational shift of boundaries: {vibration * 1000:.1f} meV")
print(f"S4/S5 boundary with this shift: {lower_edge + vibration:.3f} eV")
print(f"its N2 pressure: {pressure_at(lower_edge + vibration):.2e} Torr")
print(f"10 percent mode stiffening: {stiffening * 1000:.1f} meV per N atom")
print(f"ideal mixing term T*S at filling {filling:.2f}: {mixing * 1000:.1f} meV/cell")
print(f"S3 height above hull: {-float(leads[2]) * 1000:.1f} meV/cell")
print(f"wall energy: {wall_energy:.2f} eV/nm; domain width: {domain_width:.0f} nm")
print(f"domain-wall cost: {wall_cost * 1000:.2f} meV/cell")
print(f"narrower window: {float(narrow_lo):.2f} to {float(narrow_hi):.2f} eV")
print(f"phases left in it: {', '.join(names[i] for i in sorted(narrow))}")
print("no test failed")
```

Running it gives:

```
model energies and window; rough TaN(001) cell area
cell area: 0.10 nm^2
window of mu_N: -2.50 to 0.00 eV
n: N atoms/cell; e and lead: eV/cell
S1: n=-1.00, e=3.20, lead=-0.150
S2: n=-0.50, e=1.80, lead=0.160
S3: n=-0.25, e=1.34, lead=-0.040
S4: n=0.00, e=0.80, lead=0.120
S5: n=0.25, e=0.50, lead=0.100
S6: n=0.50, e=0.40, lead=0.000
S7: n=0.75, e=0.30, lead=0.100
S8: n=1.00, e=0.45, lead=-0.150
stable mu_N intervals in eV: all mu | window
S1: -inf to -2.80 | none
S2: -2.80 to -2.00 | -2.50 to -2.00
S3: none | none
S4: -2.00 to -1.20 | -2.00 to -1.20
S5: -1.20 to -0.40 | -1.20 to -0.40
S6: none | none
S7: -0.40 to 0.60 | -0.40 to 0.00
S8: 0.60 to +inf | none
tie at mu_N = -0.40 eV: S5, S6, S7
grand potential at the tie: 0.60 eV/cell
temperature: 900 K; kT: 0.0776 eV
N2 input: atom 14.0 u, bond 0.11 nm
N2 vibrational quantum: 0.29 eV
N2 pressure: 10.0 Torr; mu_N: -1.076 eV
stable at growth: S5
its grand potential: 0.769 eV/cell
its surface energy: 7.69 eV/nm^2 = 1.232 J/m^2
ideal-gas N2 pressure at mu_N -2.00 eV: 4.50e-10 Torr
ideal-gas N2 pressure at mu_N -1.20 eV: 4.10e-01 Torr
ideal-gas N2 pressure at mu_N -0.40 eV: 3.74e+08 Torr
error bound against phase loss, window fixed: 0.050 eV/cell
surface mode quantum: 50 meV
vibrational shift of boundaries: -98.1 meV
S4/S5 boundary with this shift: -1.298 eV
its N2 pressure: 3.27e-02 Torr
10 percent mode stiffening: 23.0 meV per N atom
ideal mixing term T*S at filling 0.25: 43.6 meV/cell
S3 height above hull: 40.0 meV/cell
wall energy: 0.10 eV/nm; domain width: 10 nm
domain-wall cost: 1.00 meV/cell
narrower window: -2.20 to -0.50 eV
phases left in it: S2, S4, S5
no test failed
```
